# Screening and the linear temperature dependence of resistivity in two dimensions, part 1

(Sections cited here and not found follow in the second part.)

## Static screening in two dimensions and the linear temperature dependence of the resistivity

### Definitions and conventions

The system is a strictly two-dimensional gas of independent electrons in the plane \(z=0\), with area \(A\) and areal density \(n\), embedded in a medium of dielectric constant \(\kappa\). The dispersion is \(\varepsilon_k=\hbar^2k^2/2m\). Each wavevector carries \(g=2g_v\) degenerate states, two from spin and \(g_v\) from equivalent valleys. Neither the screening potential nor the impurities transfer electrons between valleys or flip spins. SI units are used, and the electron charge is \(-e\).

Sums over states become \(A^{-1}\sum_{\mathbf k}\to\int d^2k/(2\pi)^2\). Since \(k\,dk=(m/\hbar^2)\,d\varepsilon\), one has \(g\int d^2k/(2\pi)^2=\nu\int_0^\infty d\varepsilon\int_0^{2\pi}d\phi/2\pi\), with the constant density of states

\[ \nu=\frac{gm}{2\pi\hbar^2}. \tag{1} \]

The Fermi energy, wavevector and temperature are defined by the density through \(n=\nu E_F=gk_F^2/4\pi\) and \(k_BT_F=E_F\), and \(t=T/T_F\). The effective Bohr radius is \(a_B=4\pi\epsilon_0\kappa\hbar^2/(me^2)\). The Fermi function and the thermal kernel are

\[ f(\varepsilon)=\frac{1}{e^{(\varepsilon-\mu)/k_BT}+1},\qquad -\frac{\partial f}{\partial\varepsilon}=\frac{1}{k_BT}\,\mathcal K\!\left(\frac{\varepsilon-\mu}{k_BT}\right),\qquad \mathcal K(\eta)=\frac{e^{\eta}}{(e^{\eta}+1)^2}. \tag{2} \]

The function \(\mathcal K\) is even, has unit integral over the real line and decays as \(e^{-|\eta|}\). The notation \((x)_+\) means \(x\) for \(x>0\) and zero otherwise.

The density is held fixed as the temperature changes. The integral \(n=\nu\int_0^\infty f\,d\varepsilon=\nu k_BT\ln(1+e^{\mu/k_BT})\), set equal to \(\nu E_F\), gives

\[ \mu=k_BT\ln\!\left(e^{1/t}-1\right)=E_F+k_BT\ln\!\left(1-e^{-1/t}\right). \tag{3} \]

The shift of \(\mu\) from \(E_F\) is of order \(k_BT\,e^{-1/t}\), smaller than any power of \(t\). In every low-temperature expansion below, \(\mu\) may therefore be replaced by \(E_F\), and the lower limit \(\varepsilon=0\) of a thermal average may be moved to \(-\infty\).

The static polarisability \(\Pi(q)\) is defined by the density response to a weak potential energy \(V(\mathbf r)=V_q e^{i\mathbf q\cdot\mathbf r}+\text{c.c.}\) acting on the independent electrons: \(\delta n(\mathbf r)=\delta n_q e^{i\mathbf q\cdot\mathbf r}+\text{c.c.}\) with \(\delta n_q=-\Pi(q)V_q\). With this sign \(\Pi\) is positive, since electrons leave the regions of high potential energy. The reduced polarisability is \(P=\Pi/\nu\).

### The polarisability at arbitrary temperature

For independent electrons the one-particle density matrix is \(\hat\rho=f(\hat H)\) with \(\hat H=\hat H_0+\hat V\). Write it as \(f(\hat H)=\oint \frac{dz}{2\pi i}\,f(z)\,(z-\hat H)^{-1}\), on a contour that encloses the real eigenvalues and none of the complex poles of \(f\). To first order, \((z-\hat H)^{-1}=(z-\hat H_0)^{-1}+(z-\hat H_0)^{-1}\hat V(z-\hat H_0)^{-1}\). Between eigenstates \(a\) and \(b\) of \(\hat H_0\) the residues at \(z=\varepsilon_a\) and \(z=\varepsilon_b\) give

\[ \delta\rho_{ab}=V_{ab}\oint\frac{dz}{2\pi i}\frac{f(z)}{(z-\varepsilon_a)(z-\varepsilon_b)}=V_{ab}\,\frac{f(\varepsilon_a)-f(\varepsilon_b)}{\varepsilon_a-\varepsilon_b}. \tag{4} \]

For \(\varepsilon_a=\varepsilon_b\) the pole is double and the quotient is \(f'(\varepsilon_a)\), so degenerate pairs need no separate treatment. For \(q\neq0\) the potential has no diagonal elements, the particle number is unchanged at first order, and \(\mu\) stays fixed. The density is \(\delta n(\mathbf r)=g\sum_{ab}\psi_a(\mathbf r)\,\delta\rho_{ab}\,\psi_b^*(\mathbf r)\). The terms proportional to \(e^{i\mathbf q\cdot\mathbf r}\) have \(a=\mathbf k+\mathbf q\), \(b=\mathbf k\), \(V_{ab}=V_q\) and \(\psi_a\psi_b^*=e^{i\mathbf q\cdot\mathbf r}/A\). Comparison with the definition of \(\Pi\) gives the Lindhard expression

\[ \Pi(q,T)=g\int\frac{d^2k}{(2\pi)^2}\,\frac{f(\varepsilon_{\mathbf k})-f(\varepsilon_{\mathbf k+\mathbf q})}{\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}}. \tag{5} \]

The integrand is finite on the line where the denominator vanishes, but its two terms are separately singular there. Remove the strip \(|\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}|<\delta\), which changes (5) by an amount that vanishes with \(\delta\). In the second term substitute \(\mathbf k\to-\mathbf k-\mathbf q\). Because \(\varepsilon_{-\mathbf k}=\varepsilon_{\mathbf k}\), this exchanges \(\varepsilon_{\mathbf k}\) and \(\varepsilon_{\mathbf k+\mathbf q}\), maps the strip onto itself and reverses the sign of the denominator. The second term then equals the first. With \(\phi\) the angle between \(\mathbf k\) and \(\mathbf q\), the denominator is \((\hbar^2q/2m)(q+2k\cos\phi)\), and

\[ \Pi=\frac{2g}{(2\pi)^2}\,\frac{2m}{\hbar^2q}\int_0^\infty k\,dk\,f(\varepsilon_k)\;\mathrm{P}\!\!\int_{-\pi}^{\pi}\frac{d\phi}{q+2k\cos\phi}. \tag{6} \]

The symmetric strip defines the principal value. Put \(u=\tan(\phi/2)\), so that \(d\phi=2\,du/(1+u^2)\) and \(\cos\phi=(1-u^2)/(1+u^2)\). The angular integral becomes \(2\int_{-\infty}^{\infty}du/[(q+2k)+(q-2k)u^2]\). For \(q>2k\) the denominator is positive, and \(\int du/(\alpha+\beta u^2)=\pi/\sqrt{\alpha\beta}\) gives \(2\pi/\sqrt{q^2-4k^2}\). For \(q<2k\) the integrand is proportional to \(1/(c^2-u^2)\) with \(c^2=(2k+q)/(2k-q)\). Its antiderivative \((1/2c)\ln|(c+u)/(c-u)|\) vanishes at both infinities and takes equal values on the two sides of a symmetric gap at \(u=\pm c\) as the gap closes, so the principal value is zero:

\[ \mathrm{P}\!\!\int_{-\pi}^{\pi}\frac{d\phi}{q+2k\cos\phi}=\frac{2\pi\,\theta(q-2k)}{\sqrt{q^2-4k^2}}. \tag{7} \]

The circle \(k=q/2\), which touches the singular line, adds no concentrated contribution. With the strip in place, the angular integral for \(|q-2k|\) of order \(\delta\) is bounded by a multiple of \(\int_{\sqrt\delta}d\psi/\psi^2\sim\delta^{-1/2}\), where \(\psi=\pi-\phi\), and this range of \(k\) has width of order \(\delta\), so its weight vanishes as \(\sqrt\delta\).

The prefactors combine to \(2g\cdot2m\cdot2\pi/(4\pi^2\hbar^2q)=4\nu/q\), so that \(P=(4/q)\int_0^{q/2}k\,dk\,f(\varepsilon_k)/\sqrt{q^2-4k^2}\). Substitute \(4k^2=q^2(1-x^2)\). Then \(k\,dk=-q^2x\,dx/4\), the root equals \(qx\), and \(k\) from \(0\) to \(q/2\) corresponds to \(x\) from \(1\) to \(0\). The factors of \(q\) and \(x\) cancel. Define

\[ E_q=\frac{\hbar^2q^2}{8m}, \tag{8} \]

the energy of an electron with wavevector \(q/2\), so that \(\varepsilon_k=E_q(1-x^2)\) and \(E_q=E_F\) at \(q=2k_F\). The result, exact for this model at every temperature, is

\[ P(q,T)=\int_0^1dx\;f\!\left(E_q(1-x^2)\right). \tag{9} \]

### Stern's formula and its thermal rounding

At \(T=0\) the Fermi function is \(\theta(\mu'-\varepsilon)\), where the chemical potential is written \(\mu'\) for later use. The integrand of (9) equals one where \(x^2>1-\mu'/E_q\). For \(E_q<\mu'\) this holds on the whole interval. For \(E_q>\mu'>0\) it holds on a length \(1-\sqrt{1-\mu'/E_q}\). Hence

\[ P_0(q;\mu')=1-\sqrt{(1-\mu'/E_q)_+}\qquad(\mu'>0), \tag{10} \]

and \(P_0=0\) for \(\mu'<0\). With \(\mu'=E_F\) and \(E_F/E_q=4k_F^2/q^2\) this is Stern's polarisability,

\[ \Pi(q,0)=\nu\left[1-\theta(q-2k_F)\sqrt{1-4k_F^2/q^2}\right]. \tag{11} \]

The response equals the density of states for all \(q\le2k_F\) and then falls with infinite slope: for \(q=2k_F+\delta q\), \(1-P\simeq\sqrt{\delta q/k_F}\). At \(q=2.05\,k_F\), only 2.5% beyond the kink, \(P\) is already 0.780, and at \(q=3k_F\) it is 0.255. The wavevector \(2k_F\) is the diameter of the Fermi circle. Up to it, \(\mathbf q\) connects pairs of states on the Fermi circle at zero energy cost, and beyond it every excitation costs a finite energy. For \(q\gg2k_F\), expanding the root gives \(\Pi\simeq\nu E_F/2E_q=2n/\varepsilon_q\), the response of \(n\) electrons that each recoil with energy \(\varepsilon_q=4E_q\).

At finite temperature write \(f(E)=\int_E^\infty(-f'(\mu'))\,d\mu'=\int d\mu'\,(-f'(\mu'))\,\theta(\mu'-E)\) in (9) and exchange the integrals. The \(x\) integral of the step function is \(P_0(q;\mu')\), which yields the Maldague form

\[ P(q,T)=\int_0^\infty\frac{d\mu'}{k_BT}\,\mathcal K\!\left(\frac{\mu'-\mu}{k_BT}\right)P_0(q;\mu'). \tag{12} \]

The polarisability at temperature \(T\) is a thermal average of zero-temperature polarisabilities whose kinks lie at different positions. At \(q\to0\), (9) gives \(P=f(0)=1/(1+e^{-\mu/k_BT})\), which is \(\nu^{-1}dn/d\mu\), and by (3) equals \(1-e^{-1/t}\). For \(t\gg1\) this becomes \(\Pi=n/k_BT\), the classical value. For \(t\ll1\) long-wavelength screening has no power-law temperature dependence at all.

Near \(2k_F\) the situation differs. Define the deficit \(D=1-P\) and the scaled distance from the kink \(z=(E_q-\mu)/k_BT\). Since \(1-f(E)=1/(e^{(\mu-E)/k_BT}+1)\), equation (9) gives \(D=\int_0^1dx\,[e^{E_qx^2/k_BT-z}+1]^{-1}\). The integrand is below \(e^{z}\), so

\[ 0<D<e^{z}, \tag{13} \]

and the deficit is exponentially small once \(E_q\) lies several \(k_BT\) below \(\mu\). For \(E_q\) near \(\mu\) substitute \(x=\xi\sqrt{k_BT/E_q}\). Extending the upper limit \(\sqrt{E_q/k_BT}\) of \(\xi\) to infinity adds a term of order \(e^{z-E_q/k_BT}=e^{-\mu/k_BT}\). Therefore

\[ D=\sqrt{\frac{k_BT}{E_q}}\;G(z),\qquad G(z)=\int_0^\infty\frac{d\xi}{e^{\xi^2-z}+1}. \tag{14} \]

For \(z\to+\infty\) the integrand is a step at \(\xi=\sqrt z\), so \(G\to\sqrt z\) and (10) is recovered. For \(z\to-\infty\), \(G\to(\sqrt\pi/2)e^{z}\). At the kink, expand \(1/(e^{\xi^2}+1)=\sum_{j\ge1}(-1)^{j+1}e^{-j\xi^2}\). The remainder of this alternating series is bounded by the first omitted term, whose integral tends to zero, so it may be integrated term by term with \(\int_0^\infty e^{-j\xi^2}d\xi=\sqrt{\pi/j}/2\). The sum \(\sum_j(-1)^{j+1}j^{-s}\) equals \((1-2^{1-s})\zeta(s)\), and

\[ 1-P(2k_F,T)=G(0)\sqrt t,\qquad G(0)=\frac{\sqrt\pi}{2}\,(1-\sqrt2)\,\zeta(\tfrac12)=0.5361. \tag{15} \]

At \(t=0.05\) this gives \(P(2k_F)=1-0.5361\times0.2236=0.880\), while Gauss–Legendre quadrature of (5) gives 0.973 at \(q=1.9\,k_F\) and 0.720 at \(q=2.1\,k_F\). The kink is rounded over a range \(k_BT\) of \(E_q\), and within that range screening is weakened by a fraction of order \(\sqrt t\).

### Dielectric function and screening wavevector

The interaction between two electrons is \(e^2/(4\pi\epsilon_0\kappa R)\) with \(R\) the three-dimensional distance. Its in-plane Fourier transform at vertical separation \(d\) follows from \(1/R=\int\frac{d^3Q}{(2\pi)^3}\,4\pi e^{i\mathbf Q\cdot\mathbf R}/Q^2\). With \(\mathbf Q=(\mathbf q,k_z)\), the coefficient of \(e^{i\mathbf q\cdot\mathbf r}\) is \(\int\frac{dk_z}{2\pi}\,4\pi e^{ik_zd}/(q^2+k_z^2)\). Closing the contour in the upper half plane around \(k_z=iq\) gives \(4\pi e^{-qd}/2q\), so

\[ v(q,d)=\frac{e^2}{2\epsilon_0\kappa\,q}\,e^{-qd}. \tag{16} \]

In the random-phase approximation (RPA), the electrons respond as independent particles to the total electrostatic potential energy, the external one plus the Hartree potential of the induced density. All induced charge lies in the plane, so \(V^{\rm tot}_q=V^{\rm ext}_q+v(q,0)\,\delta n_q\) with \(\delta n_q=-\Pi V^{\rm tot}_q\). Solving for the ratio \(\epsilon=V^{\rm ext}_q/V^{\rm tot}_q\) gives

\[ \epsilon(q,T)=1+\frac{q_s}{q}\,P(q,T),\qquad q_s=\frac{e^2\nu}{2\epsilon_0\kappa}=\frac{g\,me^2}{4\pi\epsilon_0\kappa\hbar^2}=\frac{g}{a_B}=g_v\,\frac{2}{a_B}. \tag{17} \]

Each spin-degenerate valley contributes \(2/a_B\) to the screening wavevector. The value does not depend on the density, because \(\nu\) does not. At \(T=0\) the Thomas–Fermi form \(\epsilon=1+q_s/q\) is the full RPA result for every \(q\le2k_F\). With \(r_s=1/(a_B\sqrt{\pi n})\) and \(k_F=\sqrt{4\pi n/g}\), the ratio that controls screening at the kink is

\[ x_s=\frac{q_s}{2k_F}=\frac{g^{3/2}}{4}\,r_s,\qquad \gamma=\frac{q_s}{q_s+2k_F}=\frac{x_s}{1+x_s}. \tag{18} \]

### Born–Boltzmann resistivity

Take \(N_i=n_iA\) identical impurities at random, uncorrelated in-plane positions \(\mathbf R_j\), each with a bare potential whose transform \(U(q)\) is isotropic and smooth near \(q=2k_F\). Scattering from static impurities is elastic, so the static dielectric function of the equilibrium gas screens it. Define

\[ W(q,T)=\left|\frac{U(q)}{\epsilon(q,T)}\right|^2. \tag{19} \]

The matrix element between plane waves with \(\mathbf q=\mathbf k'-\mathbf k\) is \(A^{-1}(U/\epsilon)\sum_je^{-i\mathbf q\cdot\mathbf R_j}\). In the positional average of its square modulus only the terms with equal indices survive for \(q\ne0\), which leaves \(N_iW/A^2\). The golden rule gives the rate \(w_{\mathbf k\mathbf k'}=(2\pi/\hbar)(n_i/A)\,W\,\delta(\varepsilon_k-\varepsilon_{k'})\). This is the Born approximation, and it treats the impurities one at a time.

In a uniform field \(\mathcal E\) along \(\phi=0\), the linearised steady-state Boltzmann equation is \(-e\mathcal E v\cos\phi\,f'(\varepsilon)=\sum_{\mathbf k'}w_{\mathbf k\mathbf k'}(\delta f_{\mathbf k'}-\delta f_{\mathbf k})\), with \(v=\hbar k/m\). Try \(\delta f=\chi(\varepsilon)\cos\phi\) and let \(\theta\) be the scattering angle, for which \(q=2k|\sin(\theta/2)|\). Then \(\cos(\phi+\theta)-\cos\phi=-\cos\phi\,(1-\cos\theta)-\sin\phi\sin\theta\). The last term is odd in \(\theta\) while \(W\) is even, so it integrates to zero. The collision term is \(-\delta f/\tau\), and the trial form solves the equation exactly. The final states share the spin and valley of the initial one, so their sum is \(A(m/2\pi\hbar^2)\int d\varepsilon'\int_{-\pi}^{\pi}d\theta/2\pi\). The constants combine as \((2\pi/\hbar)\,n_i\,(m/2\pi\hbar^2)\,(2/2\pi)\), and

\[ \frac{1}{\tau(\varepsilon,T)}=\frac{n_im}{\pi\hbar^3}\,R(\varepsilon,T),\qquad R=\int_0^\pi d\theta\,(1-\cos\theta)\,W\!\left(2k\sin\tfrac\theta2,\,T\right). \tag{20} \]

The solution is \(\delta f=e\mathcal E\tau v\cos\phi\,f'\). The current density is \(j=-e\nu\int d\varepsilon\int\frac{d\phi}{2\pi}\,v\cos\phi\,\delta f\). The average of \(\cos^2\phi\) is \(1/2\) and \(v^2/2=\varepsilon/m\), so

\[ \sigma(T)=\frac{e^2\nu}{m}\,\langle\varepsilon\,\tau(\varepsilon,T)\rangle,\qquad\langle F\rangle=\int d\eta\,\mathcal K(\eta)\,F(\mu+k_BT\eta). \tag{21} \]

At \(T=0\) only \(\varepsilon=E_F\) contributes, all momentum transfers obey \(q\le2k_F\), and \(P=1\) throughout. Let \(W_0(q)=|U|^2/(1+q_s/q)^2\) be the Thomas–Fermi screened form, continued smoothly to all \(q\), and let \(R_0(\varepsilon)\) be the integral (20) taken with \(W_0\). Set \(I_0=R_0(E_F)\) and \(W_b=W_0(2k_F)\), the backscattering value. Then \(\sigma(0)=ne^2\tau_0/m\) with \(1/\tau_0=n_imI_0/\pi\hbar^3\), and

\[ \frac{\rho(T)}{\rho(0)}=\left\langle\frac{\varepsilon}{E_F}\,\frac{I_0}{R(\varepsilon,T)}\right\rangle^{-1}. \tag{22} \]

### Separating the effect of the kink

Write \(R=R_0+\delta R\) and \(F(\varepsilon)=\varepsilon I_0/(E_FR_0(\varepsilon))\), a smooth function with \(F(E_F)=1\). The quantity averaged in (22) is \(F\,[1-\delta R/R_0+(\delta R/R_0)^2-\dots]\).

The first term is a Sommerfeld average. Expand \(F\) about \(\mu=E_F\). The odd moments of \(\mathcal K\) vanish. For the second moment, use \(\mathcal K=\sum_j(-1)^{j+1}je^{-j\eta}\) for \(\eta>0\) and \(\int_0^\infty\eta^2e^{-j\eta}d\eta=2/j^3\), which gives \(\langle\eta^2\rangle=4\sum_j(-1)^{j+1}/j^2=\pi^2/3\). Hence

\[ \langle F\rangle=1+\frac{\pi^2}{6}\,t^2E_F^2F''(E_F)+O(t^4). \tag{23} \]

With a kink-free, temperature-independent \(P\equiv1\), the whole temperature dependence comes from (23), and \(\delta\rho/\rho=-(\pi^2/6)t^2E_F^2F''(E_F)+O(t^4)\). The same argument removes the linear term for any scattering rate that is a smooth, temperature-independent function of energy.

It is shown below that \(\delta R/I_0\) is of order \(t\) for \(\varepsilon\) within a few \(k_BT\) of \(\mu\). In that window \(F=1+O(t)\) and \(R_0=I_0[1+O(t)]\), so replacing them by their values at \(E_F\) in the second term costs \(O(t^2)\), and the third term is \(O(t^2)\). Inverting the average,

\[ \frac{\rho(T)}{\rho(0)}=1+\frac{\langle\delta R\rangle}{I_0}+O(t^2). \tag{24} \]

To expand \(\delta R\), factor the dielectric function as \(1+(q_s/q)(1-D)=(1+q_s/q)(1-\gamma_qD)\) with \(\gamma_q=q_s/(q+q_s)\). Since \(\gamma_qD<1\), the binomial series converges:

\[ W=W_0\,(1-\gamma_qD)^{-2}=W_0\left[1+2\gamma_qD+3\gamma_q^2D^2+4\gamma_q^3D^3+\dots\right]. \tag{25} \]

Every term is positive, because a deficit of screening strengthens the scattering. For the angular measure, put \(y=\sin^2(\theta/2)\). Then \(E_q=\varepsilon y\) by (8), \(1-\cos\theta=2y\), and \(dy=\sin(\theta/2)\cos(\theta/2)\,d\theta=\sqrt{y(1-y)}\,d\theta\). Therefore

\[ (1-\cos\theta)\,d\theta=\frac{2\sqrt y\,dy}{\sqrt{1-y}}. \tag{26} \]

The measure has an inverse square-root singularity at \(y=1\), exact backscattering, because \(q=2k\sin(\theta/2)\) is stationary at \(\theta=\pi\) and a wide range of angles maps onto a narrow range of \(q\). By (13), \(D\) matters only for \(E_q=\varepsilon y\) within a few \(k_BT\) of \(\mu\) or above it, which for thermal \(\varepsilon\) means \(1-y=O(t)\). The deficit is thus located where the measure is singular.

The low-temperature correction to the resistivity has been reduced to the thermal average of \(\delta R\) in (24), and the screening deficit that produces it has been located near exact backscattering, where the angular measure is singular. It remains to show that \(\delta R/I_0\) is of order \(t\), to evaluate the average, and to examine how the result depends on the scatterer and where it fails.

Numerical values quoted here were computed with a short program.
